# How large is the gauge factor of [110] p-type silicon?: test program

```python
"""Gauge factor of a p-type silicon bar with length and current along [110].

Result under test: G = (dR/R)/strain = pi_l*E + 1 + nu_w + nu_t, near 120,
with pi_l = (pi11 + pi12 + pi44)/2 and 1/E = (s11 + s12)/2 + s44/4.
pi11, pi12, pi44: piezoresistance coefficients of resistivity (1e-11/Pa)
c11, c12, c44: elastic stiffnesses (GPa); s11, s12, s44: compliances (1/GPa)
E: Young's modulus along the bar; nu_w, nu_t: Poisson ratios toward the
width [1-10] and the thickness [001]. Tension is positive.
The six material inputs are rounded measured data for silicon, the
piezoresistance ones for light p-type doping at room temperature.
"""
from itertools import permutations, product
import numpy as np

PIEZO = (7.0, -1.0, 138.0)
STIFF = (166.0, 64.0, 80.0)
UNIT = 0.01  # (1e-11/Pa) times GPa, as a pure number
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


# ---------- derived formulas ----------
def compliances(c11, c12, c44):
    d = (c11 - c12) * (c11 + 2 * c12)
    return (c11 + c12) / d, -c12 / d, 1 / c44


def direction_sum(n):
    x, y, z = np.asarray(n)**2
    return x * y + y * z + z * x


def piezo_along(n, p):
    return p[0] - 2 * (p[0] - p[1] - p[2]) * direction_sum(n)


def young_along(n, c):
    s11, s12, s44 = compliances(*c)
    return 1 / (s11 - 2 * (s11 - s12 - s44 / 2) * direction_sum(n))


def bar_110(p, c):
    s11, s12, s44 = compliances(*c)
    young = 1 / ((s11 + s12) / 2 + s44 / 4)
    nu_w = -young * ((s11 + s12) / 2 - s44 / 4)
    nu_t = -young * s12
    pi_l = sum(p) / 2
    return pi_l, young, nu_w, nu_t, UNIT * pi_l * young + 1 + nu_w + nu_t


# ---------- independent road: full tensors and linear solves ----------
def cubic_tensor(diagonal, cross, shear):
    """Fourth-rank cubic tensor; shear multiplies (a_ij + a_ji)."""
    d = np.eye(3)
    t = cross * np.einsum('ij,kl->ijkl', d, d)
    t += shear * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d))
    for m in range(3):
        t[m, m, m, m] += diagonal - cross - 2 * shear
    return t


def rotate(t, axes):
    return np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, t,
                     optimize=True)


def solve_strain(axes, fixed):
    """Fix some strains in the bar frame; all other stresses vanish."""
    c = rotate(cubic_tensor(*STIFF), axes)
    matrix = np.array([[c[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])
    known = list(fixed)
    free = [i for i in range(6) if i not in fixed]
    e = np.zeros(6)
    e[known] = [fixed[i] for i in known]
    e[free] = -np.linalg.solve(matrix[np.ix_(free, free)],
                               matrix[np.ix_(free, known)] @ e[known])
    strain = np.zeros((3, 3))
    for value, (i, j) in zip(e, PAIRS):
        strain[i, j] = strain[j, i] = value if i == j else value / 2
    return strain, np.einsum('ijkl,kl->ij', c, strain)


def resistivity_change(axes, stress):
    p = cubic_tensor(PIEZO[0], PIEZO[1], PIEZO[2] / 2)
    return UNIT * np.einsum('ijkl,kl->ij', rotate(p, axes), stress)


def resistance(axes, stretch):
    """Resistance of a deformed bar; undeformed resistivity is one."""
    strain, stress = solve_strain(axes, {0: stretch})
    edges = (np.eye(3) + strain) @ np.diag([10.0, 2.0, 0.5])
    length = np.linalg.norm(edges[:, 0])
    area = np.linalg.norm(np.cross(edges[:, 1], edges[:, 2]))
    rho = 1 + resistivity_change(axes, stress)[0, 0]
    return rho * length / area


def gauge_numeric(axes, h=1e-6):
    change = resistance(axes, h) - resistance(axes, -h)
    return change / (2 * h * resistance(axes, 0.0))


def frame(n):
    """Orthonormal rows, the first one along n."""
    n = np.asarray(n, float) / np.linalg.norm(n)
    side = np.cross(n, [0.0, 0.0, 1.0])
    side /= np.linalg.norm(side)
    return np.array([n, side, np.cross(n, side)])


# Number of cubic invariants linking two symmetric second-rank tensors.
characters = []
for order in permutations(range(3)):
    for signs in product([-1, 1], repeat=3):
        g = np.diag(signs) @ np.eye(3)[list(order)]
        characters.append((np.trace(g)**2 + np.trace(g @ g)) / 2)
invariants = np.mean(np.square(characters))
assert abs(invariants - 3) < 1e-12

# Directional laws against full tensor solutions.
for direction in ([1, 1, 0], [1, 0, 0], [1, 2, 3], [3, -1, 2]):
    axes = frame(direction)
    strain, stress = solve_strain(axes, {0: 1.0})
    rho_change = resistivity_change(axes, stress)
    assert np.isclose(stress[0, 0], young_along(axes[0], STIFF), rtol=1e-10)
    assert np.isclose(rho_change[0, 0] / stress[0, 0] / UNIT,
                      piezo_along(axes[0], PIEZO), rtol=1e-10)

# The [110] bar: modulus, side strains and resistance of the deformed bar.
axes110 = frame([1, 1, 0])
pi_l, young, nu_w, nu_t, gauge = bar_110(PIEZO, STIFF)
strain, stress = solve_strain(axes110, {0: 1.0})
assert np.isclose(stress[0, 0], young, rtol=1e-10)
assert np.allclose([-strain[1, 1], -strain[2, 2]], [nu_w, nu_t], atol=1e-10)
rho_change = resistivity_change(axes110, stress)
assert np.allclose(rho_change[0, 1:], 0, atol=1e-9)  # no sideways field
gauge_fd = gauge_numeric(axes110)
assert np.isclose(gauge_fd, gauge, rtol=1e-6)

# The [100] bar for comparison.
s11, s12, s44 = compliances(*STIFF)
young100 = 1 / s11
gauge100 = UNIT * PIEZO[0] * young100 + 1 - 2 * s12 / s11
assert np.isclose(gauge_numeric(frame([1, 0, 0])), gauge100, rtol=1e-6)

# Wide plate: width strain is held at zero, top and bottom are free.
pi_t = (PIEZO[0] + PIEZO[1] - PIEZO[2]) / 2
plate = UNIT * young * (pi_l + nu_w * pi_t) / (1 - nu_w**2)
_, plate_stress = solve_strain(axes110, {0: 1.0, 1: 0.0})
plate_solved = resistivity_change(axes110, plate_stress)[0, 0]
assert np.isclose(plate, plate_solved, rtol=1e-10)
assert np.isclose(plate_stress[1, 1] / plate_stress[0, 0], nu_w, rtol=1e-9)
piezo_part = UNIT * pi_l * young
assert plate_solved < piezo_part

# Spread caused by rounding each input to the nearest whole unit.
spread = []
for shift in product([-0.5, 0.5], repeat=6):
    p = np.add(PIEZO, shift[:3])
    c = np.add(STIFF, shift[3:])
    result = bar_110(p, c)
    spread.append((result[1], result[4]))
low, high = np.min(spread, axis=0), np.max(spread, axis=0)
assert low[0] < 169 < high[0]
assert abs(gauge / 120 - 1) < 0.05

# Worked example.
example_strain, example_r = 1e-4, 1000.0
ratio = resistance(axes110, example_strain) / resistance(axes110, 0.0) - 1
assert np.isclose(ratio, gauge * example_strain, rtol=1e-3)

print("Inputs: rounded measured data for silicon")
for name, value in zip(("pi11", "pi12", "pi44"), PIEZO):
    print(f"{name} = {value:.0f} x 1e-11/Pa")
for name, value in zip(("c11", "c12", "c44"), STIFF):
    print(f"{name} = {value:.0f} GPa")
print(f"independent cubic coefficients = {invariants:.0f}")
print("Bar along [110]")
print(f"s11 = {1e3 * s11:.3f} x 1e-3/GPa")
print(f"s12 = {1e3 * s12:.3f} x 1e-3/GPa")
print(f"s44 = {1e3 * s44:.3f} x 1e-3/GPa")
print(f"longitudinal coefficient pi_l = {pi_l:.1f} x 1e-11/Pa")
print(f"share of pi44 in pi_l = {100 * PIEZO[2] / sum(PIEZO):.1f} percent")
print(f"Young's modulus E = {young:.1f} GPa")
print(f"E, rounding range = {low[0]:.1f} to {high[0]:.1f} GPa")
print(f"Poisson ratio toward [1-10], nu_w = {nu_w:.4f}")
print(f"Poisson ratio toward [001], nu_t = {nu_t:.4f}")
print(f"resistivity part pi_l*E = {piezo_part:.1f} (no unit)")
print(f"resistivity part with E = 169 GPa: {UNIT * pi_l * 169:.1f} (no unit)")
print(f"shape part 1+nu_w+nu_t = {1 + nu_w + nu_t:.3f} (no unit)")
print(f"gauge factor, formula = {gauge:.1f} (no unit)")
print(f"gauge factor, deformed bar = {gauge_fd:.1f} (no unit)")
print(f"gauge factor, rounding range = {low[1]:.1f} to {high[1]:.1f}")
print("Comparisons")
print(f"[100] Young's modulus = {young100:.1f} GPa")
print(f"[100] gauge factor = {gauge100:.1f} (no unit)")
print(f"transverse coefficient pi_t = {pi_t:.1f} x 1e-11/Pa")
print(f"wide plate, resistivity part = {plate:.1f} (no unit)")
print("Worked example")
print(f"strain = {example_strain:.1e} (no unit)")
print(f"initial resistance = {example_r:.0f} ohm")
print(f"stress = {1e3 * young * example_strain:.1f} MPa")
print(f"fractional resistance change = {100 * ratio:.2f} percent")
print(f"resistance change = {example_r * ratio:.1f} ohm")
print("no test failed")
```

Printed output:

```
Inputs: rounded measured data for silicon
pi11 = 7 x 1e-11/Pa
pi12 = -1 x 1e-11/Pa
pi44 = 138 x 1e-11/Pa
c11 = 166 GPa
c12 = 64 GPa
c44 = 80 GPa
independent cubic coefficients = 3
Bar along [110]
s11 = 7.670 x 1e-3/GPa
s12 = -2.134 x 1e-3/GPa
s44 = 12.500 x 1e-3/GPa
longitudinal coefficient pi_l = 72.0 x 1e-11/Pa
share of pi44 in pi_l = 95.8 percent
Young's modulus E = 169.7 GPa
E, rounding range = 168.7 to 170.7 GPa
Poisson ratio toward [1-10], nu_w = 0.0606
Poisson ratio toward [001], nu_t = 0.3622
resistivity part pi_l*E = 122.2 (no unit)
resistivity part with E = 169 GPa: 121.7 (no unit)
shape part 1+nu_w+nu_t = 1.423 (no unit)
gauge factor, formula = 123.6 (no unit)
gauge factor, deformed bar = 123.6 (no unit)
gauge factor, rounding range = 121.6 to 125.6
Comparisons
[100] Young's modulus = 130.4 GPa
[100] gauge factor = 10.7 (no unit)
transverse coefficient pi_t = -66.0 x 1e-11/Pa
wide plate, resistivity part = 115.8 (no unit)
Worked example
strain = 1.0e-04 (no unit)
initial resistance = 1000 ohm
stress = 17.0 MPa
fractional resistance change = 1.24 percent
resistance change = 12.4 ohm
no test failed
```
